# Hall Coefficient of a Square-Lattice Magnetic-Breakdown Network: a numerical check

```python
"""
Hall effect of a square-lattice magnetic-breakdown network.

Result under test: for n electrons per cell (pi/2 < n < 2), breakdown
probability P, Q = 1 - P and beta = 1/(omega_c tau),
  S = (sigma_xx + i sigma_yx)/sigma_0
    = beta/(beta-i) * [1 - (4Q/n)(1 - i gs gl)/((beta-i) D)],
  D = 1 + Q(gs + i gl) + i(2Q-1) gs gl,
  gs = exp(-2 theta0 beta), gl = exp(-(pi/2 - 2 theta0) beta),
  cos(theta0) = sqrt(pi/(2n)).
theta0 is the half-angle of a lens arc of the Fermi circle.
The Hall coefficient divided by its free-electron value -1/(N e) is
  -beta * Im(1/S).  A negative ratio means the hole sign.
Field along +z, electron charge -e, counterclockwise free orbits.
Phases are taken as lost between junctions, so switching is random.
In the worked example the transport values from 1 T upward, the hole
maximum, the upper sign change and the strong-field limit of rho_xx
hold only then.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

pi = np.pi


def half_angle(n):
    return np.arccos(np.sqrt(pi / (2 * n)))


def closed_parts(n, P, beta):
    Q, th = 1 - P, half_angle(n)
    gs = np.exp(-2 * th * beta)
    gl = np.exp(-(pi / 2 - 2 * th) * beta)
    D = 1 + Q * (gs + 1j * gl) + 1j * (2 * Q - 1) * gs * gl
    S = beta / (beta - 1j) * (
        1 - 4 * Q / n * (1 - 1j * gs * gl) / ((beta - 1j) * D))
    return gs, gl, D, S


def closed_form(n, P, beta):
    return closed_parts(n, P, beta)[3]


def hall_ratio(S, beta):
    return -beta * np.imag(1 / S)


def build_network(n):
    """Arcs and junction table, found by reciprocal-lattice translation."""
    th = half_angle(n)
    c = np.cos(th)
    starts = np.sort(np.mod([q * pi / 2 + s * th
                             for q in range(4) for s in (-1, 1)], 2 * pi))
    ends = np.append(starts[1:], starts[0] + 2 * pi)
    k = np.exp(1j * ends)
    on_x_plane = np.abs(np.abs(k.real) - c) < 1e-9
    partner = np.where(on_x_plane, k - 2 * c * np.sign(k.real),
                       k - 2j * c * np.sign(k.imag))
    distance = np.abs(np.exp(1j * starts)[None, :] - partner[:, None])
    assert np.max(np.min(distance, axis=1)) < 1e-9
    return starts, ends, (np.arange(8) + 1) % 8, np.argmin(distance, axis=1)


def network_solution(n, P, beta):
    """Effective paths from the 8x8 system; returns S and anisotropy."""
    starts, ends, through, reflected = build_network(n)
    hop = np.zeros((8, 8))
    for j in range(8):
        hop[j, through[j]] += P
        hop[j, reflected[j]] += 1 - P
    lam = 1 / (beta - 1j)
    survive = np.exp(-beta * (ends - starts))
    own = lam * (np.exp(1j * starts) - survive * np.exp(1j * ends))
    path0 = np.linalg.solve(np.eye(8) - survive[:, None] * hop, own)
    after = hop @ path0
    x, wt = np.polynomial.legendre.leggauss(32)
    S = aniso = 0
    for j in range(8):
        half = (ends[j] - starts[j]) / 2
        phi = starts[j] + half * (x + 1)
        path = lam * np.exp(1j * phi) + (
            after[j] - lam * np.exp(1j * ends[j])) * np.exp(
            -beta * (ends[j] - phi))
        S += beta * half * np.sum(wt * path * np.exp(-1j * phi)) / (2 * pi)
        aniso += beta * half * np.sum(wt * path * np.exp(1j * phi)) / (2 * pi)
    return S, aniso


def random_trajectories(n, P, beta, count, rng):
    """Direct sampling of the mean displacement before a collision."""
    starts, ends, through, reflected = build_network(n)
    phi = starts[0] + 2 * pi * rng.random(count)
    first = phi.copy()
    arc = np.searchsorted(starts, phi, side="right") - 1
    left = rng.exponential(1 / beta, count)
    moved = np.zeros(count, complex)
    who = np.arange(count)
    while who.size:
        step = np.minimum(left, ends[arc] - phi)
        moved[who] += (np.exp(1j * (phi + step)) - np.exp(1j * phi)) / 1j
        alive = left > ends[arc] - phi
        left = (left - step)[alive]
        who, arc = who[alive], arc[alive]
        arc = np.where(rng.random(who.size) < P, through[arc], reflected[arc])
        phi = starts[arc]
    sample = beta * moved * np.exp(-1j * first)
    err = np.array([sample.real.std(), sample.imag.std()]) / np.sqrt(count)
    return sample.mean(), err


def gapped_band_orbits(n, V, beta):
    """No breakdown: orbits in real two-wave bands (a = m = omega_c = 1)."""
    kf = np.sqrt(2 * pi * n)
    ef = kf**2 / 2

    def energy(p, s):
        return (pi**2 + p * p) / 2 + s * np.hypot(pi * p, V)

    def slope(p, s):
        return p + s * pi**2 * p / np.hypot(pi * p, V)

    def contribution(vx, vy, start, event):
        sol = solve_ivp(lambda t, k: [-vy(k[1]), vx(k[0])], (0, 4), start,
                        method="DOP853", rtol=1e-9, atol=1e-11,
                        max_step=0.004, events=event, dense_output=True)
        period = 4 * sol.t_events[0][0]
        assert period < 4
        N = 2**14
        k = sol.sol(np.arange(N) * period / N)
        coef = np.fft.fft(vx(k[0]) + 1j * vy(k[1])) / N
        order = np.fft.fftfreq(N, 1 / N)
        return period * np.sum(np.abs(coef)**2 /
                               (beta - 2j * pi * order / period))

    p_hole = brentq(lambda p: 2 * energy(p, -1) - ef, -1.5, -0.1)
    hole = contribution(lambda p: slope(p, -1), lambda p: slope(p, -1),
                        [p_hole, p_hole], lambda t, k: k[0] + k[1])
    p_lens = brentq(lambda p: energy(p, 1) - ef, 0, 1)
    lens = contribution(lambda p: slope(p, 1), lambda q: q,
                        [p_lens, 0.0], lambda t, k: k[0])
    return beta * (hole + 2 * lens) / (2 * pi * kf**2)


# ---------- general tests of the network ----------
worst = 0
for n in (1.62, 1.8, 1.95):
    for P in (0.0, 0.1, 0.5, 0.9, 1.0):
        for beta in (0.01, 0.3, 2.0):
            S, aniso = network_solution(n, P, beta)
            worst = max(worst, abs(S - closed_form(n, P, beta)), abs(aniso))
assert worst < 1e-10

rng = np.random.default_rng(7)
mc_pull = 0
for P, beta in ((0.3, 0.25), (0.7, 0.5)):
    mean, err = random_trajectories(1.8, P, beta, 300000, rng)
    diff = mean - closed_form(1.8, P, beta)
    assert max(err) < 0.005
    mc_pull = max(mc_pull, abs(diff.real) / err[0], abs(diff.imag) / err[1])
assert mc_pull < 4.5      # statistical errors only

# finite gap rounds the corners: relative error of order V
band_ratio = {}
for beta in (0.1, 0.5):
    S_band = gapped_band_orbits(1.8, 0.005, beta)
    S_sharp = closed_form(1.8, 0.0, beta)
    assert abs(S_band - S_sharp) < 0.02 * abs(S_sharp)
    band_ratio[beta] = (hall_ratio(S_band, beta), hall_ratio(S_sharp, beta))

# limits: strong field from the numerical network, weak field from the
# closed form
for n in (1.65, 1.8, 1.95):
    tiny = 1e-5
    q_zero = brentq(lambda Q: network_solution(n, 1 - Q, tiny)[0].imag / tiny,
                    0.05, 0.9999)
    assert abs(q_zero - 1 / (1 + 2 * np.sqrt((2 - n) / n))) < 1e-3
    for Q in (0.2, 0.6, 0.9):
        S = network_solution(n, 1 - Q, tiny)[0] / tiny
        den = 5 * Q * Q - 2 * Q + 1
        assert abs(S.imag - (1 - 8 * Q * Q / (n * den))) < 1e-3
        assert abs(S.real - 4 * Q * (1 - Q) / (n * den)) < 1e-3
    S = network_solution(n, 0.0, tiny)[0]
    assert abs(hall_ratio(S, tiny) + n / (2 - n)) < 0.01
    Q = 0.01
    S = network_solution(n, 1 - Q, 1e-6)[0]
    drop = (1 - hall_ratio(S, 1e-6)) / Q**2
    assert abs(drop - (16 / n**2 - 8 / n)) < 0.05
weak = 0.001
S = closed_form(1.8, 0.0, 1 / weak)
assert abs(hall_ratio(S, 1 / weak) - 1) < 1e-3
assert abs(((1 / S).real - 1) / weak - 4 / 1.8) < 0.02

# ---------- worked example, SI inside ----------
e, hbar, m, kB = const.e, const.hbar, const.m_e, const.k
n, a, layer = 1.8, 0.32e-9, 0.5e-9
gap, tau, temp = 0.040 * e, 100e-12, 4.0
kf = np.sqrt(2 * pi * n) / a
vf = hbar * kf / m
ef = hbar**2 * kf**2 / (2 * m)
th = half_angle(n)
G = 2 * pi / a
assert G / 2 < kf < G / np.sqrt(2)     # diagonal Bragg planes not reached
B0 = pi * gap**2 / (4 * hbar * e * vf**2 * np.sin(th) * np.cos(th))
density = n / (a * a * layer)
R_free = -1 / (density * e)
rho0 = m / (density * e**2 * tau)


def transport(B):
    P, beta = np.exp(-B0 / B), m / (e * B * tau)
    S = closed_form(n, P, beta)
    return P, 1 / beta, hall_ratio(S, beta), rho0 * (1 / S).real


# strong-field saturation of the resistivity
rho_sat = rho0 + 4 / n * B0 / (density * e)
B_huge = 1e4
S_huge = network_solution(n, np.exp(-B0 / B_huge), m / (e * B_huge * tau))[0]
assert abs(rho0 * (1 / S_huge).real / rho_sat - 1) < 2e-3


# pocket counts and lens mass by quadrature (dimensionless k a)
def lens_area(k):
    return 4 * quad(lambda x: np.sqrt(max(k * k - x * x, 0)), pi, k)[0]


ka = kf * a
n_e = 2 * 2 * lens_area(ka) / (2 * pi)**2
corner = quad(lambda x: pi - np.sqrt(ka**2 - x * x),
              np.sqrt(ka**2 - pi**2), pi)[0]
n_h = 2 * 4 * corner / (2 * pi)**2
assert abs(n_h - n_e - (2 - n)) < 1e-7
h = 1e-4
lens_mass = (lens_area(ka + h) - lens_area(ka - h)) / (2 * h * ka * 2 * pi)
assert abs(lens_mass - 2 * th / pi) < 1e-5


# breakdown probability from the two-wave Schroedinger equation
def two_wave_probability(B):
    omega = e * B / m

    def detuning(t):
        kx = kf * np.cos(th + omega * t)
        return hbar**2 * (kx**2 - (kx - G)**2) / (2 * m)

    dt = 1e-5 / omega
    rate = abs(detuning(dt) - detuning(-dt)) / (2 * dt)
    unit = np.sqrt(hbar / rate)

    def ham(s):
        d = detuning(s * unit) * unit / hbar
        v = gap / 2 * unit / hbar
        return np.array([[d / 2, v], [v, -d / 2]])

    def free_like(s):
        vec = np.linalg.eigh(ham(s))[1]
        return vec[:, np.argmax(np.abs(vec[0]))]

    sol = solve_ivp(lambda s, c: -1j * (ham(s) @ c), (-20, 20),
                    free_like(-20).astype(complex), method="DOP853",
                    rtol=1e-8, atol=1e-10)
    return abs(free_like(20) @ sol.y[:, -1])**2, omega * unit


lz = {}
for B in (2.0, 4.0):
    lz[B] = two_wave_probability(B)[0]
    assert abs(lz[B] - np.exp(-B0 / B)) < 0.01   # orbit curvature remains

# sign changes and hole maximum
grid = np.geomspace(1e-3, 100, 3000)
ratios = np.array([transport(B)[2] for B in grid])
flips = np.where(ratios[:-1] * ratios[1:] < 0)[0]
assert len(flips) == 2 and ratios[0] > 0 and ratios[-1] > 0
B_low, B_high = [brentq(lambda B: transport(B)[2], grid[i], grid[i + 1])
                 for i in flips]
i_max = np.argmin(ratios)
Qc = 1 / (1 + 2 * np.sqrt((2 - n) / n))
B_clean = -B0 / np.log(1 - Qc)


# phase coherence round a lens, neglected above: thermal mean of the chance
# to pass the lens; its effect on the conductivity is not computed here
def lens_passage(B):
    P = np.exp(-B0 / B)
    Q = 1 - P
    X = 2 * pi**2 * kB * temp * lens_mass * m / (hbar * e * B)
    # phase step must stay far below the resonance width 1 - Q
    x = np.linspace(-40, 40, 100001)
    step = x[1] - x[0]
    assert step * X / pi < 0.2 * (1 - Q)
    weight = step / (4 * np.cosh(x / 2)**2)
    phases = np.linspace(0, 2 * pi, 72, endpoint=False)
    value = np.array([np.sum(weight * P**2 / (
        1 + Q * Q - 2 * Q * np.cos(p + x * X / pi))) for p in phases])
    r = np.arange(1, 80)
    damping = 2 * r * X * np.exp(-r * X) / (1 - np.exp(-2 * r * X))
    series = np.array([P / (1 + Q) * (1 + 2 * np.sum(
        Q**r * damping * np.cos(r * p))) for p in phases])
    assert np.max(np.abs(value - series)) < 1e-6
    return P / (1 + Q), value.min(), value.max()


print(f"electrons per cell n = {n}")
print(f"lattice constant = {a*1e9:.2f} nm, layer spacing = {layer*1e9:.2f} nm")
print(f"gap = {gap/e*1e3:.1f} meV, tau = {tau*1e12:.0f} ps, T = {temp:.1f} K")
print(f"Fermi wavenumber = {kf*1e-9:.3f} 1/nm")
print(f"Fermi velocity = {vf:.4e} m/s, Fermi energy = {ef/e:.3f} eV")
print(f"theta0 = {th:.4f} rad = {np.degrees(th):.2f} deg")
print(f"lens electrons per cell = {n_e:.4f}, holes per cell = {n_h:.4f}")
print(f"breakdown field B0 = {B0:.3f} T")
print(f"electron density = {density:.4e} 1/m^3")
print(f"free-electron R_H = {R_free*1e10:.4f} e-10 m^3/C")
print(f"ideal hole plateau = {-R_free*n/(2-n)*1e10:.3f} e-10 m^3/C")
print(f"zero-field resistivity = {rho0*1e12:.4f} pOhm m")
print(f"strong-field limit of rho_xx = {rho_sat*1e12:.2f} pOhm m")
print("B(T)  omega_c*tau  P  R_H/R_free  R_H(e-10 m^3/C)  rho_xx(pOhm m)")
for B in (0.001, 0.01, 0.03, 0.1, 0.3, 1, 2, 3, 4, 5, 8, 15, 30, 100):
    P, wt, ratio, rho = transport(B)
    print(f"{B:7.3f} {wt:9.4f} {P:.5f} {ratio:9.4f} "
          f"{ratio*R_free*1e10:9.4f} {rho*1e12:10.4f}")
print(f"electron-to-hole sign change at B = {B_low:.5f} T")
print(f"  omega_c*tau there = {transport(B_low)[1]:.4f}")
print(f"hole maximum: R_H = {ratios[i_max]*R_free*1e10:.3f} e-10 m^3/C "
      f"at {grid[i_max]:.3f} T")
print(f"hole-to-electron sign change at B = {B_high:.4f} T")
print(f"clean-limit estimate: Q_c = {Qc:.4f}, B = {B_clean:.4f} T")
beta4 = m / (e * 4.0 * tau)
gs, gl, D, S = closed_parts(n, np.exp(-B0 / 4.0), beta4)
print(f"at 4 T: beta = {beta4:.6f}, Q = {1-np.exp(-B0/4.0):.5f}")
print(f"at 4 T: gamma_s = {gs:.6f}, gamma_l = {gl:.6f}")
print(f"at 4 T: Delta = {D.real:.5f} + i({D.imag:.5f})")
print(f"at 4 T: Sigma/sigma0 = {S.real:.6e} + i({S.imag:.6e})")
for B in lz:
    print(f"two-wave equation at {B:.0f} T: P = {lz[B]:.5f}, "
          f"exp(-B0/B) = {np.exp(-B0/B):.5f}")
for beta in band_ratio:
    print(f"no breakdown, omega_c*tau = {1/beta:.0f}: R_H/R_free "
          f"gapped bands {band_ratio[beta][0]:.4f}, "
          f"network {band_ratio[beta][1]:.4f}")
print(f"network minus closed form, largest = {worst:.1e}")
print(f"random trajectories: largest deviation = {mc_pull:.2f} std. errors")
print(f"gap / Fermi energy = {gap/ef:.5f}")
width = two_wave_probability(B_high)[1]
print(f"junction width / lens arc at upper sign change = {width/(2*th):.4f}")
print(f"mean free path = {vf*tau*1e6:.1f} um, "
      f"free orbit radius at 1 T = {m*vf/e*1e6:.2f} um")
print(f"lens cyclotron mass / free mass = {lens_mass:.4f}")
for B in (1.0, B_high, 30.0):
    mid, low, high = lens_passage(B)
    print(f"lens passage at {B:.2f} T: averaged {mid:.4f}, "
          f"coherent {low:.4f} to {high:.4f}")
print("all good")
```

Printed output:

```
electrons per cell n = 1.8
lattice constant = 0.32 nm, layer spacing = 0.50 nm
gap = 40.0 meV, tau = 100 ps, T = 4.0 K
Fermi wavenumber = 10.509 1/nm
Fermi velocity = 1.2166e+06 m/s, Fermi energy = 4.208 eV
theta0 = 0.3649 rad = 20.91 deg
lens electrons per cell = 0.0723, holes per cell = 0.2723
breakdown field B0 = 3.869 T
electron density = 3.5156e+28 1/m^3
free-electron R_H = -1.7754 e-10 m^3/C
ideal hole plateau = 15.978 e-10 m^3/C
zero-field resistivity = 10.0941 pOhm m
strong-field limit of rho_xx = 1536.58 pOhm m
B(T)  omega_c*tau  P  R_H/R_free  R_H(e-10 m^3/C)  rho_xx(pOhm m)
  0.001    0.0176 0.00000    0.9983   -1.7724    10.5046
  0.010    0.1759 0.00000    0.6845   -1.2152    16.2398
  0.030    0.5276 0.00000   -1.8839    3.3446    39.2969
  0.100    1.7588 0.00000   -7.2895   12.9414    82.6796
  0.300    5.2765 0.00000   -8.7774   15.5832    94.4642
  1.000   17.5882 0.02088   -8.7985   15.6205   261.4481
  2.000   35.1764 0.14448   -5.1920    9.2176  1734.4435
  3.000   52.7646 0.27535   -1.5130    2.6862  2320.4064
  4.000   70.3528 0.38011   -0.1519    0.2697  2277.2759
  5.000   87.9410 0.46124    0.3717   -0.6600  2164.0693
  8.000  140.7056 0.61653    0.8128   -1.4431  1934.8353
 15.000  263.8230 0.77264    0.9574   -1.6998  1743.7580
 30.000  527.6460 0.87900    0.9907   -1.7588  1637.7891
100.000 1758.8200 0.96205    0.9992   -1.7740  1566.3727
electron-to-hole sign change at B = 0.01674 T
  omega_c*tau there = 0.2944
hole maximum: R_H = 15.860 e-10 m^3/C at 0.645 T
hole-to-electron sign change at B = 4.2120 T
clean-limit estimate: Q_c = 0.6000, B = 4.2227 T
at 4 T: beta = 0.014214, Q = 0.61989
at 4 T: gamma_s = 0.989681, gamma_l = 0.988117
at 4 T: Delta = 1.61349 + i(0.84701)
at 4 T: Sigma/sigma0 = 4.422588e-03 + i(-2.095095e-04)
two-wave equation at 2 T: P = 0.14443, exp(-B0/B) = 0.14448
two-wave equation at 4 T: P = 0.38017, exp(-B0/B) = 0.38011
no breakdown, omega_c*tau = 10: R_H/R_free gapped bands -8.9371, network -8.9371
no breakdown, omega_c*tau = 2: R_H/R_free gapped bands -7.6264, network -7.6260
network minus closed form, largest = 3.3e-16
random trajectories: largest deviation = 1.60 std. errors
gap / Fermi energy = 0.00951
junction width / lens arc at upper sign change = 0.0128
mean free path = 121.7 um, free orbit radius at 1 T = 6.92 um
lens cyclotron mass / free mass = 0.2323
lens passage at 1.00 T: averaged 0.0105, coherent 0.0105 to 0.0105
lens passage at 4.21 T: averaged 0.2493, coherent 0.1766 to 0.3291
lens passage at 30.00 T: averaged 0.7841, coherent 0.6189 to 0.9899
all good
```
